# Why Undercut Speeds Up in Overetch When Film Loading Limits Radicals: verification in Python

```python
"""
Result under test: in a well-mixed reactor with fixed F-atom production G, the
atom density is n = G/K, where K sums all loss coefficients (volume/time).
Clearing a silicon film removes its share of K, so density and lateral etch
rate rise by K_main/K_over, provided that the loss probabilities do not depend
on flux and that F recombination in the gas is negligible.
The recess at the foot of the film after an
overetch t_o is b*n_over*(t_o - t_lag), b being lateral rate per density.
Film thickness is uniformly distributed within +-spread of its mean.
A surface of area A and loss probability e has K = e*A*(mean speed)/4.
Four F atoms remove one Si atom. All internal quantities are in SI units.
Reactor and surface data are rough values for F-atom etching of silicon. The
sidewall loss probability is that of sulfur-free F atoms. In SF6 plasmas it is
reported to be tens of times higher, which gives a smaller rise and much more
undercut during the main etch.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded

# Reactor, wafer and surfaces
volume, pump_speed, wall_area = 0.020, 0.050, 0.40
production, feed_sccm = 1.2e19, 50.0
gas_temp, wafer_temp = 350.0, 300.0
wafer_area = np.pi * 0.150**2
open_fraction, pitch = 0.80, 1.0e-6
film, spread, overetch = 150e-9, 0.08, 60.0
eps_film, eps_side, eps_stop = 0.05, 0.002, 0.001
eps_mask, eps_wall = 0.001, 5e-4

kB, eV = const.k, const.e
mass_F = 18.998 * const.atomic_mass
lattice = const.physical_constants["lattice parameter of silicon"][0]
density_Si = 8 / lattice**3
mean_speed = np.sqrt(8 * kB * gas_temp / (np.pi * mass_F))
quarter = mean_speed / 4
vertical = eps_film * quarter / (4 * density_Si)
lateral = eps_side * quarter / (4 * density_Si)

# Wall flux per density from the Maxwellian velocity distribution
thermal = np.sqrt(kB * gas_temp / mass_F)
flux_integral = quad(lambda u: u * np.exp(-u*u/2) / np.sqrt(2*np.pi),
                     0, np.inf)[0] * thermal
assert abs(flux_integral / quarter - 1) < 1e-8


def simulate(source, pump, stop_probability, source_factor=1.0, dt=0.01):
    """Step the atom balance and the film in 201 zones through time."""
    zones = 201
    position = (2 * np.arange(zones) + 1) / zones - 1
    thickness = film * (1 + spread * position)
    middle = zones // 2
    thickness[middle] = film
    etched = np.zeros(zones)
    density = time = foot = top = 0.0
    density_main = clear_time = None
    while clear_time is None or time < clear_time + overetch:
        exposed = etched < thickness
        if clear_time is None and not exposed[middle]:
            clear_time = time
        floor_probability = np.where(exposed, eps_film, stop_probability)
        absorbing = (eps_wall * wall_area
                     + eps_mask * (1 - open_fraction) * wafer_area
                     + open_fraction * wafer_area * floor_probability.mean()
                     + eps_side * wafer_area * 2 * etched.mean() / pitch)
        loss = pump + quarter * absorbing
        supply = source if exposed.any() else source * source_factor
        density = (density + dt*supply/volume) / (1 + dt*loss/volume)
        if exposed.all():
            density_main = density
        etched = np.minimum(etched + vertical * density * dt, thickness)
        top += lateral * density * dt
        if not exposed[middle]:
            foot += lateral * density * dt
        time += dt
    assert np.all(etched >= thickness), "overetch must outlast clearing"
    return dict(main=density_main, end=density, clear=clear_time,
                foot=foot, top=top)


def coefficients(pump, stop_probability):
    """Loss coefficients: fixed, film, stop layer, full-height sidewalls."""
    fixed = pump + quarter * (eps_wall * wall_area
                              + eps_mask * (1-open_fraction) * wafer_area)
    floor = quarter * open_fraction * wafer_area
    side = quarter * eps_side * wafer_area * 2 * film / pitch
    return fixed, floor * eps_film, floor * stop_probability, side


def before_after(pump, stop_probability):
    fixed, film_loss, stop_loss, side = coefficients(pump, stop_probability)
    return (fixed + film_loss + (1-spread)*side, fixed + stop_loss + side)


K0, Kf, Kx, Ks = coefficients(pump_speed, eps_stop)
K_main, K_over = before_after(pump_speed, eps_stop)
rise = K_main / K_over
n_main, n_over = production / K_main, production / K_over
n_half = production / (K0 + (Kf + Kx)/2 + Ks*(1 - spread/4))
dose = film / vertical
clear_formula = (volume*n_half + dose*(K0 + Kf*(1-spread/4) + Kx*spread/4
                 + Ks*(0.5 - spread**2/12))) / production
lag_film = dose*((Kf-Kx)*spread/4 - Ks*spread**2/12) / production
lag_gas = volume * (n_over - n_half) / production
lag = lag_film + lag_gas
foot_formula = lateral * n_over * (overetch - lag)
top_formula = foot_formula + film * eps_side / eps_film
foot_assumed = lateral * n_main * overetch

# Loading-limited reactor: simulation against the integrated balance
run = simulate(production, pump_speed, eps_stop)
assert abs(run["end"] / run["main"] / rise - 1) < 2e-3
assert abs(run["clear"] / clear_formula - 1) < 2e-3
assert abs(run["foot"] / foot_formula - 1) < 3e-3
assert abs(run["top"] / top_formula - 1) < 3e-3
assert run["foot"] > 1.5 * foot_assumed

# Strong pumping, with production raised to keep the main-etch density
fast_pump = 5.0
fast_main, fast_over = before_after(fast_pump, eps_stop)
fast = simulate(production * fast_main / K_main, fast_pump, eps_stop)
fast_rise = fast["end"] / fast["main"]
assert abs(fast_rise / (fast_main / fast_over) - 1) < 2e-3
assert fast_rise < 1.15

# A stop layer that consumes atoms as fast as the film
same_main, same_over = before_after(pump_speed, eps_film)
same = simulate(production, pump_speed, eps_film)
same_rise = same["end"] / same["main"]
assert abs(same_rise / (same_main / same_over) - 1) < 2e-3
assert abs(same_rise - 1) < 0.01

# Production cut after clearing restores the main-etch density
cut = simulate(production, pump_speed, eps_stop, source_factor=1/rise)
assert abs(cut["end"] / cut["main"] - 1) < 2e-3

# Finite diffusion in a gas column standing on the wafer
feed = feed_sccm * const.atm * 1e-6 / 60 / (kB * 273.15)
gas_density = feed / pump_speed
cross_section = 4e-19
free_path = 1 / (gas_density * cross_section)
diffusivity = mean_speed * free_path / 3
height = volume / wafer_area
decay = K0 / volume
length = np.sqrt(diffusivity / decay)


def surface_density(speed, cells=600):
    """Finite-volume density at the wafer for a uniform atom source."""
    dx = height / cells
    link = diffusivity / dx**2
    wall_link = 1 / (1/speed + dx/(2*diffusivity))
    matrix = np.zeros((3, cells))
    matrix[0, 1:] = -link
    matrix[2, :-1] = -link
    matrix[1] = decay + 2*link
    matrix[1, 0] = decay + link + wall_link/dx
    matrix[1, -1] = decay + link
    solution = solve_banded((1, 1), matrix,
                            np.full(cells, production/volume))
    return wall_link * solution[0] / speed


speed_main = (K_main - K0) / wafer_area
speed_over = (K_over - K0) / wafer_area
resistance = length / (diffusivity * np.tanh(height/length))
rise_diffusion = (1 + speed_main*resistance) / (1 + speed_over*resistance)
rise_grid = surface_density(speed_over) / surface_density(speed_main)
assert abs(rise_grid / rise_diffusion - 1) < 1e-3
assert rise_grid > rise

# Other neglected effects, from rough values. Gas recombination is not small at
# the high estimate used here: the density rise found above holds only if the
# actual recombination loss is far below the other losses.
product_share = Kf * n_main / 4 / feed
atom_share = n_over / gas_density
recombination = 2e-17 * gas_density / (K_over / volume)
reaction_energy, cooling, activation = 20.0, 300.0, 0.10
heat = vertical*n_main*density_Si*open_fraction*reaction_energy*eV
cooling_drop = heat / cooling
rate_drop = activation*eV*cooling_drop / (kB*wafer_temp**2)


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


nm, per_min, litre, cc = 1e9, 60e9, 1e3, 1e-6
show("Reactor volume", volume*litre, "L")
show("Pump speed", pump_speed*litre, "L/s")
show("Wall area", wall_area, "m2")
show("Wafer area", wafer_area, "m2")
show("Open fraction", open_fraction, "")
show("Line pitch", pitch*nm, "nm")
show("Mean film thickness", film*nm, "nm")
show("Thickness half-spread", 100*spread, "%")
show("Overetch time", overetch, "s")
show("F production", production, "atoms/s")
show("SF6 feed", feed_sccm, "sccm")
show("Feed-gas pressure", gas_density*kB*gas_temp/const.torr*1e3, "mTorr", 3)
show("Gas temperature", gas_temp, "K")
show("Wafer temperature", wafer_temp, "K")
print(f"Loss probability film, sidewall: {eps_film}, {eps_side}")
print(f"Loss probability stop, mask, wall: {eps_stop}, {eps_mask}, {eps_wall}")
show("Mean F speed", mean_speed, "m/s")
show("Si atom density", density_Si*cc, "cm^-3")
show("K0 fixed losses", K0*litre, "L/s")
show("Kf exposed film", Kf*litre, "L/s")
show("Kx stop layer", Kx*litre, "L/s")
show("Ks sidewalls", Ks*litre, "L/s")
show("K before clearing", K_main*litre, "L/s")
show("K after clearing", K_over*litre, "L/s")
show("Film share of losses before clearing", 100*Kf/K_main, "%", 3)
show("F density before clearing", n_main*cc, "cm^-3")
show("F density at half clearing", n_half*cc, "cm^-3")
show("F density after clearing", n_over*cc, "cm^-3")
show("Density rise, formula", rise, "times")
show("Density rise, simulation", run["end"]/run["main"], "times")
show("Vertical rate before clearing", vertical*n_main*per_min, "nm/min")
show("Lateral rate before clearing", lateral*n_main*per_min, "nm/min")
show("Lateral rate after clearing", lateral*n_over*per_min, "nm/min")
show("Main-etch time, formula", clear_formula, "s")
show("Main-etch time, simulation", run["clear"], "s")
show("Lag from remaining film", lag_film, "s", 3)
show("Lag from gas filling", lag_gas, "s", 3)
show("Foot recess, constant-rate assumption", foot_assumed*nm, "nm")
show("Foot recess, formula", foot_formula*nm, "nm")
show("Foot recess, simulation", run["foot"]*nm, "nm")
show("Foot recess over assumed recess", foot_formula/foot_assumed, "times")
show("Recess under mask, formula", top_formula*nm, "nm")
show("Recess under mask, simulation", run["top"]*nm, "nm")
show("Production factor restoring lateral rate", 1/rise, "", 3)
show("Fast-pump speed", fast_pump*litre, "L/s")
show("Density rise with fast pump", fast_rise, "times")
show("Density rise with consuming stop layer", same_rise, "times")
show("F mean free path (rough)", free_path*1e3, "mm", 2)
show("Gas column height", height*1e3, "mm", 3)
show("Density rise with diffusion", rise_grid, "times", 3)
show("SiF4 outflow over SF6 feed", 100*product_share, "%", 2)
show("F density over feed-gas density, cleared", 100*atom_share, "%", 2)
show("Production fall that cancels rise", 100*(1-1/rise), "%", 3)
show("Gas recombination (neglected) over other losses, high estimate", 100*recombination, "%", 2)
show("Wafer cooling after clearing", cooling_drop, "K", 2)
show("Lateral-rate loss from cooling", 100*rate_drop, "%", 2)
show("Local depletion by film floor, single-bounce estimate", 100*eps_film/2, "%", 2)
show("Sidewall slope, lateral/vertical", 100*eps_side/eps_film, "%", 2)
print("no test failed")
```

Running it gives:

```
Reactor volume: 20 L
Pump speed: 50 L/s
Wall area: 0.4 m2
Wafer area: 0.07069 m2
Open fraction: 0.8
Line pitch: 1000 nm
Mean film thickness: 150 nm
Thickness half-spread: 8 %
Overetch time: 60 s
F production: 1.2e+19 atoms/s
SF6 feed: 50 sccm
Feed-gas pressure: 16.2 mTorr
Gas temperature: 350 K
Wafer temperature: 300 K
Loss probability film, sidewall: 0.05, 0.002
Loss probability stop, mask, wall: 0.001, 0.001, 0.0005
Mean F speed: 624.6 m/s
Si atom density: 4.994e+22 cm^-3
K0 fixed losses: 83.43 L/s
Kf exposed film: 441.5 L/s
Kx stop layer: 8.829 L/s
Ks sidewalls: 6.622 L/s
K before clearing: 531 L/s
K after clearing: 98.89 L/s
Film share of losses before clearing: 83.1 %
F density before clearing: 2.26e+13 cm^-3
F density at half clearing: 3.809e+13 cm^-3
F density after clearing: 1.214e+14 cm^-3
Density rise, formula: 5.37 times
Density rise, simulation: 5.37 times
Vertical rate before clearing: 52.99 nm/min
Lateral rate before clearing: 2.12 nm/min
Lateral rate after clearing: 11.38 nm/min
Main-etch time, formula: 166.2 s
Main-etch time, simulation: 166.2 s
Lag from remaining film: 2.77 s
Lag from gas filling: 0.139 s
Foot recess, constant-rate assumption: 2.12 nm
Foot recess, formula: 10.83 nm
Foot recess, simulation: 10.83 nm
Foot recess over assumed recess: 5.11 times
Recess under mask, formula: 16.83 nm
Recess under mask, simulation: 16.83 nm
Production factor restoring lateral rate: 0.186
Fast-pump speed: 5000 L/s
Density rise with fast pump: 1.086 times
Density rise with consuming stop layer: 0.999 times
F mean free path (rough): 5.6 mm
Gas column height: 283 mm
Density rise with diffusion: 5.71 times
SiF4 outflow over SF6 feed: 11 %
F density over feed-gas density, cleared: 27 %
Production fall that cancels rise: 81.4 %
Gas recombination (neglected) over other losses, high estimate: 1.8e+05 %
Wafer cooling after clearing: 0.38 K
Lateral-rate loss from cooling: 0.49 %
Local depletion by film floor, single-bounce estimate: 2.5 %
Sidewall slope, lateral/vertical: 4 %
no test failed
```
